# A failing check and its repair

Subject: Covalent–Ionic Mixing in a Two-Electron Hubbard Dimer at Resonance.

```python
# Two-electron Hubbard dimer with site-energy difference equal to U.
# Result under test: for t << U the covalent singlet and the ionic singlet with
# both electrons on the lower site mix equally and split by
#   2 sqrt(2) t [1 - 3 t^2 / (16 U^2) + ...].
# Symbols: D donor (upper) site, A acceptor (lower) site, t hopping,
# U on-site repulsion, delta = energy(D) - energy(A), v intersite attraction
# of the ionic states. Energies in eV and lengths in nm in the example.
# Reference side: fermion operators in the full Fock space, diagonalized.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto

ROOT2 = np.sqrt(2.0)


def annihilators(modes):
    """Jordan-Wigner matrices of the annihilation operators."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    result = []
    for k in range(modes):
        matrix = np.eye(1)
        for j in range(modes):
            factor = sign if j < k else lower if j == k else np.eye(2)
            matrix = np.kron(matrix, factor)
        result.append(matrix)
    return result


def dimer_hamiltonian(a, t, u_d, u_a, delta, v=0.0):
    """Modes 0,1 = D up,down; modes 2,3 = A up,down."""
    n = [x.T @ x for x in a]
    n_d, n_a = n[0] + n[1], n[2] + n[3]
    one = np.eye(len(n_d))
    hop = sum(a[s].T @ a[s + 2] + a[s + 2].T @ a[s] for s in (0, 1))
    return (-t * hop + u_d * n[0] @ n[1] + u_a * n[2] @ n[3]
            + 0.5 * delta * (n_d - n_a) + v * (n_d - one) @ (n_a - one))


OPS4 = annihilators(4)
VACUUM = np.zeros(16)
VACUUM[0] = 1.0
CREATE = [x.T for x in OPS4]
COV = (CREATE[0] @ CREATE[3] - CREATE[1] @ CREATE[2]) @ VACUUM / ROOT2
ION_A = CREATE[2] @ CREATE[3] @ VACUUM
ION_D = CREATE[0] @ CREATE[1] @ VACUUM
SINGLETS = np.array([COV, ION_A, ION_D])
NUMBER = np.diag(sum(x.T @ x for x in OPS4))
PAIR = np.where(np.isclose(NUMBER, 2))[0]


def solve(t, u_d, u_a, delta, v=0.0):
    """Singlet energies, their weights on (COV, ION_A, ION_D), triplets."""
    h = dimer_hamiltonian(OPS4, t, u_d, u_a, delta, v)
    e, c = np.linalg.eigh(h[np.ix_(PAIR, PAIR)])
    pick = [0, 4, 5]          # the three triplets lie between levels 0 and 4
    weights = (SINGLETS[:, PAIR] @ c[:, pick]) ** 2
    assert np.allclose(weights.sum(axis=0), 1.0, atol=1e-9)
    return e[pick], weights.T, e[1:4]


# --- anticommutation and matrix elements in the singlet basis
for i in range(4):
    for j in range(4):
        anti = OPS4[i] @ OPS4[j].T + OPS4[j].T @ OPS4[i]
        assert np.allclose(anti, np.eye(16) * (i == j))
h_test = dimer_hamiltonian(OPS4, 0.3, 2.0, 2.0, 1.4)
block = SINGLETS @ h_test @ SINGLETS.T
g = -ROOT2 * 0.3
assert np.allclose(block, [[0, g, g], [g, 0.6, 0], [g, 0, 3.4]])

# --- cubic equation and triplets, also far from the small-t limit
for t in (0.02, 0.3, 1.5):
    e, _, trip = solve(t, 1.0, 1.0, 1.0)
    cubic = e**3 - 2 * e**2 - 4 * t**2 * e + 4 * t**2
    assert np.max(np.abs(cubic)) < 1e-10 and np.max(np.abs(trip)) < 1e-12


# --- series of the two low levels: the remainder of E/t falls as (t/U)^4
def remainders(x):
    e = solve(x, 1.0, 1.0, 1.0)[0] / x
    low = -ROOT2 - x / 2 + 3 * ROOT2 * x**2 / 16
    high = ROOT2 - x / 2 - 3 * ROOT2 * x**2 / 16
    gap = 2 * ROOT2 * (1 - 3 * x**2 / 16)
    return np.array([e[0] - low, e[1] - high, e[1] - e[0] - gap])


ratio = remainders(0.04) / remainders(0.02)
assert np.all((ratio > 14) & (ratio < 18)), ratio

# --- weights; the neglected terms are of second order in x
x = 0.02
_, w, _ = solve(x, 1.0, 1.0, 1.0)
first = ROOT2 * x / 8
assert abs(w[0, 0] - 0.5 - first) < x**2
assert abs(w[0, 1] - 0.5 + first) < x**2
assert abs(w[1, 0] - 0.5 + first) < x**2
assert abs(w[1, 1] - 0.5 - first) < x**2
assert abs(w[0, 2] / (x**2 / 4) - 1) < 0.05   # next order is about x

# --- detuning law near resonance; corrections are of order t/U = 0.001
for d in (-0.004, 0.002, 0.006):
    t = 0.001
    e, w, _ = solve(t, 1.0, 1.0, 1.0 - d)
    root = np.sqrt(d**2 + 8 * t**2)
    assert abs((e[1] - e[0]) / root - 1) < 2e-3
    assert abs(w[0, 1] - 0.5 * (1 - d / root)) < 1e-3

# --- second unpaired 2p electron P with Hund coupling to the A electron
OPS6 = annihilators(6)


def gap_with_spectator(t, u, hund):
    """hund = energy of the singlet above the triplet of the A-P pair."""
    n = [y.T @ y for y in OPS6]
    h = dimer_hamiltonian(OPS6, t, u, u, u)
    plus_a, plus_p = OPS6[2].T @ OPS6[3], OPS6[4].T @ OPS6[5]
    z_a, z_p = (n[2] - n[3]) / 2, (n[4] - n[5]) / 2
    dot = z_a @ z_p + (plus_a @ plus_p.T + plus_a.T @ plus_p) / 2
    single_a = n[2] + n[3] - 2 * n[2] @ n[3]
    single_p = n[4] + n[5] - 2 * n[4] @ n[5]
    h = h + hund * (single_a @ single_p / 4 - dot)
    pair = np.diag(n[0] + n[1] + n[2] + n[3])
    spin = np.diag(n[0] - n[1] + n[2] - n[3] + n[4] - n[5])
    p_count = np.diag(n[4] + n[5])
    keep = np.where(np.isclose(pair, 2) & np.isclose(p_count, 1)
                    & np.isclose(spin, 1))[0]
    e = np.linalg.eigvalsh(h[np.ix_(keep, keep)])
    assert len(e) == 5 and abs(e[1]) < 1e-9   # the quartet stays at zero
    return e[2] - e[0]


assert abs(gap_with_spectator(0.01, 1.0, 1000.0) / 0.01 - np.sqrt(6)) < 2e-3
assert abs(gap_with_spectator(0.01, 1.0, 0.0)
           - np.diff(solve(0.01, 1.0, 1.0, 1.0)[0])[0]) < 1e-10

# --- worked example: Li gives an electron to O; rough atomic inputs in eV
ion_li, aff_li, ion_o, aff_o = 5.4, 0.6, 14.0, 1.5
hop = 0.3                       # chosen round value
delta = ion_o - ion_li
u_o, u_li = ion_o - aff_o, ion_li - aff_li
v_cross = u_o - delta
u_eff = u_o - v_cross
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
r_cross = coulomb / v_cross
energy, weight, trip = solve(hop, u_eff, u_eff, delta)
gap = energy[1] - energy[0]
simple = 2 * ROOT2 * hop
series = simple * (1 - 3 * (hop / u_eff)**2 / 16)
extended = solve(hop, u_o, u_o, delta, v_cross)[0]
assert np.allclose(extended, energy, atol=1e-10)
assert abs(gap - series) < 1e-5

print("INPUTS (rough atomic values; hopping chosen)")
print(f"Li ionization energy, affinity: {ion_li:.1f}, {aff_li:.1f} eV")
print(f"O ionization energy, affinity: {ion_o:.1f}, {aff_o:.1f} eV")
print(f"hopping t: {hop:.2f} eV")
print("RESONANCE")
print(f"site-energy difference Delta: {delta:.2f} eV")
print(f"bare repulsion on O, on Li: {u_o:.2f}, {u_li:.2f} eV")
print(f"attraction V at crossing: {v_cross:.2f} eV")
print(f"crossing distance: {r_cross:.3f} nm")
print(f"effective U = U_O - V: {u_eff:.2f} eV")
print(f"t/U: {hop / u_eff:.4f}")
print("DIMER, FULL DIAGONALIZATION")
for name, e, w in zip(("lower", "upper", "far"), energy, weight):
    print(f"{name} singlet energy: {e:.4f} eV")
    print(f"  weights covalent, ionic A, ionic D: "
          f"{w[0]:.4f}, {w[1]:.4f}, {w[2]:.5f}")
print(f"triplet energy: {abs(trip[0]):.4f} eV")
print(f"splitting, diagonalization: {gap:.5f} eV")
print(f"splitting, 2 sqrt(2) t: {simple:.5f} eV")
print(f"splitting, with second-order correction: {series:.5f} eV")
print(f"common level shift -t^2/(2U): {-hop**2 / (2 * u_eff):.5f} eV")
print(f"first-order weight shift sqrt(2)t/(8U): "
      f"{ROOT2 * hop / (8 * u_eff):.5f}")
print(f"electrons moved D to A, lower singlet: "
      f"{weight[0, 1] - weight[0, 2]:.4f}")
print("SCAN: t/U, splitting/(2 sqrt(2) t), covalent weight of lower")
for x in (0.01, 0.03, 0.1, 0.3, 1.0):
    e, w, _ = solve(x, 1.0, 1.0, 1.0)
    print(f"  {x:.2f}, {(e[1] - e[0]) / (2 * ROOT2 * x):.5f}, {w[0, 0]:.4f}")

print("NEGLECTED EFFECTS, EACH ALONE")
e, w, _ = solve(hop, u_li, u_o, delta, v_cross)
print(f"true Li repulsion: far ionic level before hopping "
      f"{u_li - v_cross + delta:.2f} eV")
print(f"  splitting {e[1] - e[0]:.4f} eV, lower ionic weight {w[0, 1]:.4f}")

v_far = coulomb / (r_cross + 0.01)
e, w, _ = solve(hop, u_o, u_o, delta, v_far)
print(f"distance +0.01 nm at fixed t: detuning {v_cross - v_far:.4f} eV")
print(f"  splitting {e[1] - e[0]:.4f} eV, lower ionic weight {w[0, 1]:.4f}")

alpha = 0.003                   # rough polarizability volume of O-, nm^3
polar = coulomb * alpha / (2 * r_cross**4)
e, w, _ = solve(hop, u_eff, u_eff, delta, polar)
print(f"O- polarizability volume (rough): {alpha:.3f} nm^3")
print(f"  ionic level lowered by {polar:.4f} eV")
print(f"  splitting {e[1] - e[0]:.4f} eV, lower ionic weight {w[0, 1]:.4f}")

mol = gto.M(atom=[["Li", (0, 0, 0)], ["O", (0, 0, 10 * r_cross)]],
            basis="sto-6g", spin=1, verbose=0)
s_ao = mol.intor("int1e_ovlp")
labels = [(lab[0], lab[2] + lab[3]) for lab in mol.ao_labels(fmt=None)]
core, val = labels.index((0, "1s")), labels.index((0, "2s"))
p_z = labels.index((1, "2pz"))
orbital = np.zeros(len(labels))
orbital[val], orbital[core] = 1.0, -s_ao[core, val] / s_ao[core, core]
orbital /= np.sqrt(orbital @ s_ao @ orbital)
overlap = abs(orbital @ s_ao[:, p_z]) / np.sqrt(s_ao[p_z, p_z])
s_many = ROOT2 * overlap / np.sqrt(1 + overlap**2)
e = eigh([[0, -ROOT2 * hop], [-ROOT2 * hop, 0]],
         [[1, s_many], [s_many, 1]], eigvals_only=True)
assert abs(e[1] - e[0] - simple / (1 - s_many**2)) < 1e-10
print(f"Li 2s - O 2p overlap, STO-6G: {overlap:.4f}")
print(f"  covalent-ionic state overlap: {s_many:.4f}")
print(f"  two-state splitting with overlap: {e[1] - e[0]:.4f} eV")

kt = const.k * 300 / const.e
print(f"kT at 300 K: {kt:.5f} eV")
print(f"  triplet/lower-singlet population: "
      f"{3 * np.exp(-(trip[0] - energy[0]) / kt):.1e}")

hund = 2.0                      # rough singlet-triplet separation of O, eV
gap_hund = gap_with_spectator(hop, u_eff, hund)
print(f"O singlet-triplet separation (rough): {hund:.1f} eV")
print(f"  splitting with second unpaired 2p electron: {gap_hund:.4f} eV")
print(f"  change from the dimer: {100 * (gap_hund / gap - 1):.1f} %")
print(f"  strong-Hund limit sqrt(6) t: {np.sqrt(6) * hop:.4f} eV")
print("success")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 135, in <module>
    assert abs(gap_with_spectator(0.01, 1.0, 0.0)
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program: in the check with the Hund coupling switched off, the third spectator level was taken as the upper mixed level. At zero coupling a second unmixed level also lies at zero energy, so the upper mixed level is the fourth and the wrong difference was compared. The check now compares all five levels with the three dimer singlets plus two zeros, at the same tolerance of 1e-10. The splitting is still read from the third level, which is right only when the Hund coupling is well above t. An added test requires the next level to lie at more than twice the energy of the third, but it does not detect a zero or very small coupling: the third level is then an unmixed one near zero, the test passes, and the function returns a wrong splitting.

Diff:

```diff
@@ -112,6 +112,7 @@
 
 
-def gap_with_spectator(t, u, hund):
-    """hund = energy of the singlet above the triplet of the A-P pair."""
+def spectator_levels(t, u, hund):
+    """Five levels with one P electron, a D-A pair and total spin-z 1/2.
+    hund = energy of the singlet above the triplet of the A-P pair."""
     n = [y.T @ y for y in OPS6]
     h = dimer_hamiltonian(OPS6, t, u, u, u)
@@ -127,12 +128,19 @@
     keep = np.where(np.isclose(pair, 2) & np.isclose(p_count, 1)
                     & np.isclose(spin, 1))[0]
-    e = np.linalg.eigvalsh(h[np.ix_(keep, keep)])
-    assert len(e) == 5 and abs(e[1]) < 1e-9   # the quartet stays at zero
+    return np.linalg.eigvalsh(h[np.ix_(keep, keep)])
+
+
+def gap_with_spectator(t, u, hund):
+    """Splitting of the two mixed levels, for hund well above t."""
+    e = spectator_levels(t, u, hund)
+    assert abs(e[1]) < 1e-9      # the quartet stays at zero between them
+    assert e[3] > 2 * e[2]       # the next level is well separated
     return e[2] - e[0]
 
 
 assert abs(gap_with_spectator(0.01, 1.0, 1000.0) / 0.01 - np.sqrt(6)) < 2e-3
-assert abs(gap_with_spectator(0.01, 1.0, 0.0)
-           - np.diff(solve(0.01, 1.0, 1.0, 1.0)[0])[0]) < 1e-10
+# without Hund coupling: the dimer singlets and two unmixed levels at zero
+free = np.sort(np.append(solve(0.01, 1.0, 1.0, 1.0)[0], [0.0, 0.0]))
+assert np.allclose(spectator_levels(0.01, 1.0, 0.0), free, rtol=0, atol=1e-10)
 
 # --- worked example: Li gives an electron to O; rough atomic inputs in eV
```

Output now:

```
INPUTS (rough atomic values; hopping chosen)
Li ionization energy, affinity: 5.4, 0.6 eV
O ionization energy, affinity: 14.0, 1.5 eV
hopping t: 0.30 eV
RESONANCE
site-energy difference Delta: 8.60 eV
bare repulsion on O, on Li: 12.50, 4.80 eV
attraction V at crossing: 3.90 eV
crossing distance: 0.369 nm
effective U = U_O - V: 8.60 eV
t/U: 0.0349
DIMER, FULL DIAGONALIZATION
lower singlet energy: -0.4294 eV
  weights covalent, ionic A, ionic D: 0.5059, 0.4938, 0.00029
upper singlet energy: 0.4189 eV
  weights covalent, ionic A, ionic D: 0.4935, 0.5062, 0.00032
far singlet energy: 17.2105 eV
  weights covalent, ionic A, ionic D: 0.0006, 0.0000, 0.99939
triplet energy: 0.0000 eV
splitting, diagonalization: 0.84833 eV
splitting, 2 sqrt(2) t: 0.84853 eV
splitting, with second-order correction: 0.84833 eV
common level shift -t^2/(2U): -0.00523 eV
first-order weight shift sqrt(2)t/(8U): 0.00617
electrons moved D to A, lower singlet: 0.4935
SCAN: t/U, splitting/(2 sqrt(2) t), covalent weight of lower
  0.01, 0.99998, 0.5017
  0.03, 0.99983, 0.5051
  0.10, 0.99814, 0.5153
  0.30, 0.98398, 0.5343
  1.00, 0.88931, 0.5465
NEGLECTED EFFECTS, EACH ALONE
true Li repulsion: far ionic level before hopping 9.50 eV
  splitting 0.8479 eV, lower ionic weight 0.4889
distance +0.01 nm at fixed t: detuning 0.1028 eV
  splitting 0.8558 eV, lower ionic weight 0.4338
O- polarizability volume (rough): 0.003 nm^3
  ionic level lowered by 0.1162 eV
  splitting 0.8548 eV, lower ionic weight 0.5618
Li 2s - O 2p overlap, STO-6G: 0.0262
  covalent-ionic state overlap: 0.0370
  two-state splitting with overlap: 0.8497 eV
kT at 300 K: 0.02585 eV
  triplet/lower-singlet population: 1.8e-07
O singlet-triplet separation (rough): 2.0 eV
  splitting with second unpaired 2p electron: 0.7316 eV
  change from the dimer: -13.8 %
  strong-Hund limit sqrt(6) t: 0.7348 eV
success
```
